\section*{Exact Capture Probabilities for Straight and Bent Trimers on a Square Lattice}

\section{Problem}

In the early growth of a layer on a surface whose adsorption sites form a square lattice, two adatoms have met and formed a dimer on the sites $(0,0)$ and $(1,0)$. The dimer does not move. A third adatom starts far away and hops to each of its four nearest neighbours with probability $1/4$. It sticks irreversibly when it first reaches a site adjacent to either dimer atom. Lengths are measured in lattice spacings.

There are six such sites. The two end sites
\begin{equation}
E=\{(-1,0),\,(2,0)\}
\end{equation}
give a straight trimer, and the four side sites
\begin{equation}
S=\{(0,1),\,(0,-1),\,(1,1),\,(1,-1)\}
\end{equation}
give a bent one. Diagonal contact, as at $(-1,1)$, does not bind. The walker cannot reach the dimer itself without first landing on one of the six sites.

Find the probabilities $P$ of a straight trimer and $1-P$ of a bent one in the limit of infinite starting distance. Find also how fast this limit is approached.

\section{First estimate by scaling}

Counting sites gives a straight fraction of $2/6$, but the sites are not equally exposed. An end site can be entered from three sites outside the cluster: $(-1,0)$, for example, from $(-2,0)$, $(-1,1)$ and $(-1,-1)$. The side site $(0,1)$ can be entered from two, $(-1,1)$ and $(0,2)$. Its other neighbours are a dimer atom and the side site $(1,1)$, where the walk would already have ended.

The cluster has a single length scale, of order one lattice spacing. The density of walkers just outside it should therefore have the same order of magnitude all round. If it is taken as equal, the capture rate of a site is proportional to its number of entry links, and
\begin{equation}
P_{\rm est}=\frac{2\cdot 3}{2\cdot 3+4\cdot 2}=\frac{6}{14}=\frac37\approx0.429 .
\label{eq:est}
\end{equation}

The influence of the starting point can be estimated too. The cluster is unchanged by a rotation through $180^\circ$ about its centre, so a dependence on direction of the form $\cos\theta$ is excluded. The first angular term allowed is $\cos2\theta$, which in two-dimensional diffusion decays as $r^{-2}$. With a length scale of one spacing, the shift at $r=20$ should be of order $1/400$.

\section{Exact solution}

\subsection{The potential kernel}

Let $p_t(x)$ be the probability that the free walk is displaced by $x$ after $t$ hops. The potential kernel is
\begin{equation}
a(x)=\sum_{t=0}^{\infty}\left[p_t(0)-p_t(x)\right].
\end{equation}
One hop multiplies the Fourier transform of the distribution by $\varphi(k)=\tfrac12(\cos k_1+\cos k_2)$. Summing the geometric series up to $t=T-1$ gives
\begin{equation}
\sum_{t=0}^{T-1}[p_t(0)-p_t(x)]
=\int\!\frac{d^2k}{(2\pi)^2}\,
\frac{(1-\cos k\cdot x)(1-\varphi^T)}{1-\varphi},
\end{equation}
with $k_1,k_2$ between $-\pi$ and $\pi$. The factor $(1-\cos k\cdot x)/(1-\varphi)$ is bounded, because numerator and denominator both vanish quadratically at $k=0$. Since $\varphi^T\to0$ except at isolated points, the sum converges to
\begin{equation}
a(x)=\int\!\frac{d^2k}{(2\pi)^2}\,\frac{1-\cos k\cdot x}{1-\varphi(k)} .
\label{eq:fourier}
\end{equation}

Let $\langle a\rangle(x)$ be the mean of $a$ over the four neighbours of $x$. Averaging $p_t$ over neighbours gives $p_{t+1}$, so the sum telescopes:
\begin{equation}
\langle a\rangle(x)-a(x)=\lim_{T\to\infty}[p_0(x)-p_T(x)]=\delta_{x,0}.
\label{eq:source}
\end{equation}
Thus $a$ equals its neighbour average, that is, it is harmonic, everywhere except at the origin. Since $a(0)=0$, equation (\ref{eq:source}) at $x=0$ and the lattice symmetry give $a(1,0)=1$.

One more value is needed before the others follow. On the diagonal, set $\alpha=(k_1+k_2)/2$ and $\beta=(k_1-k_2)/2$, so that $\varphi=\cos\alpha\cos\beta$. A uniform average over $k_1,k_2$ becomes a uniform average over $\alpha,\beta$, each taken over a full period. With
\begin{equation}
\frac1{2\pi}\int_{-\pi}^{\pi}\frac{d\beta}{1-\cos\alpha\cos\beta}
=\frac1{\sqrt{1-\cos^2\alpha}}=\frac1{|\sin\alpha|},
\end{equation}
equation (\ref{eq:fourier}) becomes
\begin{equation}
a(n,n)=\frac1{2\pi}\int_{-\pi}^{\pi}\frac{1-\cos 2n\alpha}{|\sin\alpha|}\,d\alpha .
\label{eq:diag}
\end{equation}
For $n=1$ the numerator is $2\sin^2\alpha$, and
\begin{equation}
a(1,1)=\frac1{2\pi}\int_{-\pi}^{\pi}2|\sin\alpha|\,d\alpha=\frac{8}{2\pi}=\frac4\pi .
\end{equation}

The harmonic property at $(1,0)$, $(1,1)$ and $(2,0)$, with the symmetry of $a$ under reflections and exchange of coordinates, reads
\begin{align}
4a(1,0)&=a(0,0)+a(2,0)+2a(1,1),\\
4a(1,1)&=2a(1,0)+2a(2,1),\\
4a(2,0)&=a(1,0)+a(3,0)+2a(2,1).
\end{align}
Solving them in turn gives
\begin{align}
a(2,0)&=4-\frac8\pi, &
a(2,1)&=\frac8\pi-1,\\
a(3,0)&=4\left(4-\frac8\pi\right)-1-2\left(\frac8\pi-1\right)
=17-\frac{48}\pi .
\end{align}
Their values are $1.453521$, $1.546479$ and $1.721125$. Direct summation over 400,000 time steps agrees with each to within $10^{-4}$.

\subsection{A function that equals the capture probability}

Let $u(x)$ be the probability that a walker started at $x$ makes a straight trimer. It is 1 on $E$ and 0 on $S$. At every site outside the cluster the first hop gives $u(x)=\langle u\rangle(x)$.

These conditions fix $u$ among bounded functions. The expected number of visits of the free walk to its starting site is $\int d^2k\,(2\pi)^{-2}/(1-\varphi)$. It diverges logarithmically at small $k$, so the walk is recurrent and reaches the six sites with probability one. If a bounded function $f$ satisfies the conditions, its expected value along the walk stays constant until capture, and hence $f(x)$ equals its expected value at capture. That is the probability of ending on $E$.

Now try
\begin{equation}
u(x)=P+q\left[\sum_{y\in E}a(x-y)-\frac12\sum_{y\in S}a(x-y)\right].
\label{eq:trial}
\end{equation}
By (\ref{eq:source}) it is harmonic away from the six sites. The weights in the bracket add to $2-\tfrac12\cdot4=0$, so $a(x)$ may be subtracted from every term. By (\ref{eq:fourier}) each difference is
\begin{equation}
a(x-y)-a(x)=\mathrm{Re}\int\!\frac{d^2k}{(2\pi)^2}\,
e^{ik\cdot x}\,\frac{1-e^{-ik\cdot y}}{1-\varphi(k)} .
\end{equation}
The fraction grows no faster than $1/|k|$ near $k=0$, which is integrable in two dimensions. The integral therefore vanishes as $|x|\to\infty$, by the Riemann--Lebesgue lemma. The trial function is bounded, and its limit at infinity is the required $P$.

\subsection{The boundary conditions}

Two constants remain, and symmetry leaves two conditions. Define
\begin{equation}
s=a(1,1)+a(2,1)=\frac{12}\pi-1 .
\end{equation}
Seen from the end site $(-1,0)$, the other end is displaced by $(3,0)$. Two side sites lie at displacements of type $(1,1)$ and two at type $(2,1)$. The condition $u=1$ becomes
\begin{equation}
P+q\,[a(3,0)-s]=1 .
\label{eq:end}
\end{equation}
Seen from the side site $(0,1)$, the two ends contribute $s$. The four side sites, including the site itself, contribute
\begin{equation}
0+a(1,0)+a(2,0)+a(2,1)
=1+4-\frac8\pi+\frac8\pi-1=4 .
\end{equation}
The condition $u=0$ is therefore
\begin{equation}
P+q\,(s-2)=0 .
\label{eq:side}
\end{equation}
Subtracting (\ref{eq:side}) from (\ref{eq:end}) gives $q\,[a(3,0)-2s+2]=1$, or
\begin{equation}
q=\frac1{17-48/\pi-24/\pi+2+2}=\frac1{21-72/\pi}\approx-0.521292 .
\end{equation}
Then (\ref{eq:side}) gives
\begin{equation}
P=q(2-s)=\frac{3-12/\pi}{21-72/\pi}=\frac{3\pi-12}{21\pi-72},
\end{equation}
and after division of numerator and denominator by $-3$,
\begin{equation}
P=\frac{4-\pi}{24-7\pi}\approx0.427313,
\qquad
1-P=\frac{20-6\pi}{24-7\pi}\approx0.572687 .
\label{eq:result}
\end{equation}

In the distant-start limit, sites related by symmetry receive equal shares. Each end site captures with probability $h_E=P/2\approx0.2137$ and each side site with $h_S=(1-P)/4\approx0.1432$, a ratio of $1.49$. Bent trimers are still the more frequent, because there are twice as many side sites.

The result was tested without the kernel. The hopping equations were solved on periodic lattices of $100\times100$ and $200\times200$ sites and extrapolated to infinite size, which gave $P=0.427313$.

\subsection{Finite starting distance}

At large distance the neighbour average minus the central value becomes $\tfrac14\nabla^2$. A unit source in (\ref{eq:source}) then requires $a(x)\approx(2/\pi)\ln|x|+\text{constant}$, since $\nabla^2\ln|x|=2\pi\delta(x)$. Lattice corrections to this form carry two more powers of $k$ in Fourier space, and so decay two powers of distance faster.

Measure positions from the dimer centre $(1/2,0)$ and write them as complex numbers, $z=re^{i\theta}$ for the walker and $w$ for a capture site. Then
\begin{equation}
\ln|z-w|=\ln r-\mathrm{Re}\left[\frac wz+\frac{w^2}{2z^2}+\dots\right].
\end{equation}
With the weights of (\ref{eq:trial}) the logarithm cancels, and the term in $w$ cancels by inversion symmetry. The ends are at $w=\pm3/2$ and the sides at $w=\pm1/2\pm i$, with all four sign combinations. The imaginary parts of $w^2$ cancel among the sides, leaving
\begin{equation}
\sum_{E}w^2-\frac12\sum_{S}w^2
=2\cdot\frac94-\frac12\cdot4\left(\frac14-1\right)=6 .
\end{equation}
Hence, to leading order in $1/r$,
\begin{equation}
u-P\approx q\,\frac2\pi\left(-\frac{6\cos2\theta}{2r^2}\right)
=-\frac{6q\cos2\theta}{\pi r^2}
=\frac{2}{24-7\pi}\,\frac{\cos2\theta}{r^2},
\label{eq:far}
\end{equation}
where the last step uses $q=-\pi/[3(24-7\pi)]$. The coefficient is $0.9956$.

A start beyond an end favours the straight trimer, and a start beside the dimer favours the bent one. From $(20,0)$ the full kernel expression gives a shift of $0.00263$, against $0.00262$ from (\ref{eq:far}). From $(0,20)$ both give $-0.0025$. Close to the cluster the start matters much more: $u=0.636$ at $(3,0)$ and $0.327$ at $(0,3)$.

\section{Comparison of the two}

The order of magnitude $1/400$ for the shift at $r=20$ is confirmed, because the coefficient in (\ref{eq:far}) is close to one. The link count (\ref{eq:est}) is also close: $0.429$ against $0.427$. Site counting, $0.333$, is far off. To see whether the assumption of equal density deserves the credit, the density itself is needed.

\subsection{The density around the dimer}

Consider a steady supply of walkers from far away, with capture at the six sites. Up to a common factor, their density is
\begin{equation}
n(x)=\sum_{y\in E\cup S}h(y)\,a(x-y)-C,
\qquad C=h_Es+4h_S ,
\end{equation}
where $h(y)$ is $h_E$ or $h_S$. This $n$ is harmonic away from the six sites and grows logarithmically at large distance. The choice of $C$ makes it vanish on the side sites. On an end site it equals
\begin{equation}
h_E[a(3,0)-s]+h_S(2s-4)
=\frac6\pi\left[-h_E(10-3\pi)+h_S(4-\pi)\right]=0,
\end{equation}
because (\ref{eq:result}) gives $h_E:h_S=(4-\pi):(10-3\pi)$. It is zero on the two dimer sites as well: each of these equals one quarter of the other, their remaining neighbours being capture sites. Equation (\ref{eq:source}) at a capture site then says that $h(y)$ is one quarter of the sum of $n$ over the outside neighbours of $y$. This is the flux through the entry links.

The density at the corner site $(-1,1)$ requires two further kernel values. Equation (\ref{eq:diag}) with $n=2$ has numerator $2\sin^22\alpha=8\sin^2\alpha\cos^2\alpha$, so
\begin{equation}
a(2,2)=\frac{8}{2\pi}\int_{-\pi}^{\pi}|\sin\alpha|\cos^2\alpha\,d\alpha
=\frac{8}{2\pi}\cdot\frac43=\frac{16}{3\pi}.
\end{equation}
The harmonic property at $(2,1)$ gives
\begin{equation}
a(3,1)=4a(2,1)-a(1,1)-a(2,0)-a(2,2)=\frac{92}{3\pi}-8 .
\end{equation}
From the corner, the ends are at displacements of type $(1,0)$ and $(3,1)$, and the sides at $(1,0)$, $(2,0)$, $(2,1)$ and $(2,2)$. Since $a(2,0)+a(2,1)=3$,
\begin{align}
n(-1,1)&=h_E[1+a(3,1)-s]+h_S[4+a(2,2)-4]\nonumber\\
&=h_E\left(\frac{56}{3\pi}-6\right)+h_S\,\frac{16}{3\pi}\approx0.231 .
\end{align}
The flux relations now give
\begin{align}
n(-2,0)&=4h_E-2n(-1,1)\approx0.393,\\
n(0,2)&=4h_S-n(-1,1)\approx0.342 .
\end{align}

The density is far from equal: it is lowest at the corners, which touch two capture sites. However, an end site averages one high value with two corner values, and a side site averages one intermediate value with one corner value. The averages per link are $4h_E/3\approx0.285$ and $2h_S\approx0.286$. The close agreement of the link count thus comes from a compensation in this geometry, and it should not be expected to carry over to other clusters.

\subsection{A limit in which the link count is right}

Suppose that every attaching hop is slowed by a factor $w\ll1$, while all other hops stay unchanged. For unit total capture rate the density next to the cluster must rise as $1/w$. Density differences between nearby outside sites are still set by the unit flux and stay of order one. The relative differences vanish as $w\to0$, every link carries the same flux, and $P\to3/7$. The estimate (\ref{eq:est}) therefore describes attachment limited by the last hop, whereas (\ref{eq:result}) describes attachment limited by diffusion.

\section{Numbers for a real surface}

The hollow sites of Ag(100) form a square lattice. Rough typical values for a silver adatom there are a site spacing of $0.29$ nm, a hopping barrier of $0.40$ eV and a prefactor of $10^{13}$ s$^{-1}$. Take a temperature of $165$ K, where $k_{\rm B}T=0.01422$ eV, a flux of $10^{-4}$ monolayers per second, and one dimer per $16\times16$ sites, a cell about $4.6$ nm wide. The hop rate in each direction is
\begin{equation}
10^{13}\,\mathrm{s^{-1}}\;e^{-0.40/0.01422}\approx6.1\ \mathrm{s^{-1}} .
\end{equation}
A common hop rate cancels from $P$, but it sets the time available for processes that the model omits. Their sizes, each with the other settings held fixed, are as follows.

\textbf{Finite dimer spacing.} With uniform landing on the $254$ free sites of a periodic cell, $P=0.424$, a change of $-0.0035$. Direct landing on the six capture sites, where the straight fraction is $1/3$, accounts for $(6/254)(0.333-0.427)\approx-0.0022$ of this.

\textbf{Attachment barrier.} Lowering the barrier of the attaching hop by $0.02$ eV gives $P=0.436$. Raising it by the same amount gives $0.427$, slightly below the value without a shift. Since the slow-attachment limit is $0.429$, the dependence on this barrier is not monotonic.

\textbf{Dimer motion.} Suppose that the dimer can rotate by moving one atom around the other. On a square lattice this takes two hops through a diagonal position. Here it is treated as a single step with an assumed effective barrier of $0.45$ eV, and the intermediate position is ignored. Each rotation then has $0.030$ times the adatom hop rate and $P=0.4335$. This change, $+0.006$, is smaller than the $+0.009$ found above for an attachment barrier lowered by $0.02$ eV. With equal rates, however, $P$ rises to $0.490$. The rotation barrier therefore needs to be known before (\ref{eq:result}) is applied to a given metal, and so does the attachment barrier if it lies below the hopping barrier. An attachment barrier above the hopping barrier changes $P$ by at most about $0.0013$.

\textbf{Other adatoms.} Capture takes about $8$ s on average after landing, and landings in the cell are on average about $39$ s apart. The mean number of adatoms in the cell is the ratio of these times, about $0.2$, so a second adatom is sometimes present during the approach.

\textbf{Rearrangement.} With an assumed barrier of $0.50$ eV for a hop around a corner of the trimer, the rate per path is $0.0053$ s$^{-1}$, or $0.21$ hops per path between landings. A straight trimer has four such paths to a bent shape, and a bent one has two to a straight shape. About $46\%$ of straight and $30\%$ of bent trimers therefore change shape at least once before the next atom lands. The result depends strongly on the assumed barrier: with $0.45$ eV, the value used above for dimer rotation, there would be about seven hops per path and nearly all trimers would change shape.

Rearrangement is therefore not a small effect at this temperature. A second adatom is not rare either, but its effect on $P$ is not determined here. The values in (\ref{eq:result}) are exact for a single capture by an immobile dimer when the adatom starts infinitely far away and all its hops, including the attaching one, have the same rate. They do not predict the fractions of straight and bent trimers counted later on the surface, which also depend on rearrangement and further growth. Exchange hops, long jumps and long-range forces between adatoms are left out and have not been sized. The computed values are collected in the numerical output.

\section*{Computed results}
\begin{verbatim}
Potential kernel: closed form, explicit walk sum (dimensionless)
  a(1,0) = 1.000000, 1.00000
  a(1,1) = 1.273240, 1.27324
  a(2,0) = 1.453521, 1.45352
  a(2,1) = 1.546479, 1.54647
  a(3,0) = 1.721125, 1.72112
Charge on each end site q = -0.521292
P straight, formula = 0.427313
P straight, hopping equations = 0.427313
P bent, formula = 0.572687
Probability per end site = 0.213656
Probability per side site = 0.143172
Ratio end site / side site = 1.4923
Straight fraction by site counting = 0.3333
Straight probability from a given start: kernel, hopping equations
  start (-1, 1): 0.47283, 0.47283
  start (3, 0): 0.63583, 0.63583
  start (0, 3): 0.32746, 0.32746
  start (5, 4): 0.42982, 0.42982
Far-field coefficient = 0.99559
Far-field shift of P straight: kernel, leading law
  start (20,0): 0.002630, 0.002618
  start (0,20): -0.002486, -0.002484
  start (20,10): 0.001205, 0.001210
Example: rough Ag/Ag(100) regime
Site spacing = 0.289 nm; temperature = 165 K
Thermal energy = 0.01422 eV; prefactor = 1e+13 1/s
Barriers: adatom 0.40, dimer 0.45, corner 0.50 eV
Flux = 1e-04 monolayer/s; cell = 16 x 16 sites
Cell edge = 4.62 nm
Adatom hop rate per direction = 6.06 1/s
Mean time from landing to capture = 8.49 s
Mean time between landings in cell = 39.4 s
P straight, uniform landing in cell = 0.4238
  change from infinite-distance value = -0.0035
P straight, attaching barrier lower by 0.02 eV = 0.4363
P straight, attaching barrier higher by 0.02 eV = 0.4266
Dimer rotation / adatom hop rate = 0.0297
P straight, dimer rotating at that rate = 0.4335
P straight, rotation rate equal to hop rate = 0.4902
Mean number of adatoms in cell = 0.216
Corner hop rate per path = 0.00534 1/s
Corner hops per path between landings = 0.210
\end{verbatim}
